Downstream depletion with one absorbing wall: plug and parabolic flow

**The problem**

A carrier gas flows steadily along x between parallel plates at y = 0 (the floor) and y = H (the ceiling). It carries a dilute species of concentration c. The floor consumes every molecule that reaches it, so c = 0 there. The ceiling is inert, so ∂c/∂y = 0 there. The velocity u(y) has mean U, and the diffusivity D is constant. Diffusion along x is neglected beside convection. The inlet concentration is uniform. Use

η = y/H, ξ = xD/(UH²), w(η) = u/U, ∫w dη = 1,

where all integrals without limits run from 0 to 1. Plug flow has w = 1 and parabolic flow has w = 6η(1 − η). Plug and parabolic flow are compared at the same U, H and D.

**(a) Show that the deposition rate finally decays as exp(−λ₁ξ), state the problem that fixes λ₁, and solve it for plug flow.**

The balance u ∂c/∂x = D ∂²c/∂y² becomes, with ∂/∂x = (D/UH²) ∂/∂ξ and ∂/∂y = (1/H) ∂/∂η,

w ∂c/∂ξ = ∂²c/∂η².

Inserting c = φ(η) exp(−λξ) gives

φ'' + λwφ = 0, φ(0) = 0, φ'(1) = 0. (1)

This is a Sturm–Liouville problem: its eigenvalues are real and discrete, and its modes are complete and orthogonal with weight w. Multiplying by φ and integrating by parts, with no boundary term left, gives λ∫wφ² dη = ∫φ'² dη, so every λ is positive. The lowest, λ₁, decays most slowly.

It must also be present at the inlet. Integrating (1) once gives

λ∫wφ dη = φ'(0). (2)

The slope φ'(0) cannot vanish, since φ(0) = φ'(0) = 0 would make φ zero everywhere. A uniform inlet therefore excites this mode, and its wall flux is nonzero. Concentration, flow-weighted mean and deposition rate all end with the factor exp(−λ₁ξ).

For plug flow φ = sin(√λ η), and the ceiling condition is cos √λ = 0. Hence

λ₁ = π²/4 = 2.467, in units of D/(UH²).

**(b) How does λ₁ respond, to first order, when plug flow is changed to another profile symmetric about mid-height? Estimate the second-order shift for the parabola.**

Expanding a trial function in the modes of (1) shows that

λ₁ ≤ ∫φ'² dη / ∫wφ² dη

for any smooth φ with φ(0) = 0. Take φ = sin(πη/2). The numerator is (π²/4)(1/2) = π²/8. The denominator is

∫w sin²(πη/2) dη = 1/2 − (1/2)∫w cos(πη) dη = 1/2.

The last integral vanishes because w is even about η = 1/2 and cos(πη) is odd. Thus λ₁ ≤ π²/4 for every such profile, with no first-order shift. Equality would require the sine to satisfy (1), hence w = 1.

The physical reason is that sin²(πη/2) + sin²(π(1 − η)/2) = 1. Two layers equally far from mid-height always have the same combined weight. Slower gas near the absorbing floor, slower gas near the inert ceiling and faster gas between them compensate at this order.

For the next order write w = 1 + ε(w_p − 1), where w_p is the parabola, and φ = Σaₙ√2 sin(kₙη), with kₙ = (n − 1/2)π and a₁ = 1. Projecting (1) on the sines gives

kₘ²aₘ = λ(aₘ + εΣₙVₘₙaₙ), Vₘₙ = 2∫(w_p − 1) sin(kₘη) sin(kₙη) dη.

The product formula for sines gives V₁₁ = −C₁ and, for n ≥ 2, V₁ₙ = Cₙ₋₁ − Cₙ, where Cⱼ = ∫w_p cos(jπη) dη. Two integrations by parts give

Cⱼ = −6[1 + (−1)ʲ]/(j²π²),

which is −12/(j²π²) for even j and zero for odd j. So V₁₁ = 0. To first order, row m ≥ 2 gives (kₘ² − k₁²)aₘ = εk₁²V₁ₘ, or

aₘ = εV₁ₘ/[(2m − 1)² − 1].

Row 1 then reads k₁² = λ(1 + ε²S), with

S = Σₙ≥₂ V₁ₙ²/[(2n − 1)² − 1].

Hence λ₁ ≈ (π²/4)(1 − ε²S). The terms n = 2 and 3 have V₁ₙ = ±3/π² and contribute (9/π⁴)(1/8 + 1/24) = 0.0154. The full sum gives a shift of −0.0385 at ε = 1, hence 2.429. This is an estimate, not a bound, because the higher orders have been dropped without fixing their sign. Its accuracy is not assured either, since ε = 1 is not small.

**(c) Determine λ₁ for parabolic flow to three significant figures, with a proof that the error is controlled.**

Normalize φ'(0) = 1 and start from φ₀ = η. Define φₖ'' = wφₖ₋₁ with φₖ(0) = φₖ'(0) = 0. Then

φ = Σₖ≥₀ (−λ)ᵏφₖ

solves φ'' = −λwφ, and the ceiling condition is

F(λ) = φ'(1) = Σₖ≥₀ (−λ)ᵏcₖ = 0, c₀ = 1, cₖ = φₖ'(1) = ∫wφₖ₋₁ dη.

Each power is integrated by the same rule. A term ηⁿ in φₖ₋₁ contributes

6ηⁿ⁺³/[(n+2)(n+3)] − 6ηⁿ⁺⁴/[(n+3)(n+4)] to φₖ,

6/[(n+2)(n+3)] to cₖ.

Repeated use gives

φ₁ = η⁴/2 − 3η⁵/10

φ₂ = η⁷/14 − 3η⁸/35 + η⁹/40

φ₃ = η¹⁰/210 − 3η¹¹/350 + 31η¹²/6160 − η¹³/1040

φ₄ = η¹³/5460 − η¹⁴/2275 + 419η¹⁵/1078000 − 3η¹⁶/20020 + 3η¹⁷/141440

and hence

c₁ = 1/2, c₂ = 11/280, c₃ = 113/92400,

c₄ = 2.03219×10⁻⁵, c₅ = 2.0975×10⁻⁷.

To bound the remainder, note that φ₁/φ₀ = η³/2 − 3η⁴/10 has derivative η²(3/2 − 6η/5) > 0 for 0 < η ≤ 1. Its largest value is 1/5, at η = 1. Since w ≥ 0, each further double integration preserves the inequality, so φₖ₊₁ ≤ φₖ/5. Therefore cₖ₊₁ ≤ cₖ/5 for k ≥ 1. For 0 < λ < 2.5 the terms from k = 1 onward alternate and at least halve each time. Stopping after odd k ≥ 1 gives a lower bound on F; stopping after even k ≥ 2 gives an upper bound.

At λ = 2.430, stopping after k = 5,

F > 1 − 1.215000 + 0.231978 − 0.017548 + 0.000709 − 0.000018 = 1.21×10⁻⁴,

where the last figure comes from unrounded terms. At λ = 2.431, stopping after k = 4,

F < 1 − 1.215500 + 0.232169 − 0.017570 + 0.000710 = −1.91×10⁻⁴.

So F has a root between these values. To show that it is the lowest, pair the terms of F':

F' = −Σ(j odd) [j cⱼλʲ⁻¹ − (j+1)cⱼ₊₁λʲ].

Each bracket is at least cⱼλʲ⁻¹[j − (j+1)λ/5], which is non-negative for 0 < λ < 2.5 and positive for j = 1. F therefore falls strictly from F(0) = 1 and has one root in this interval. Thus

2.430 < λ₁ < 2.431, or λ₁ = 2.43 D/(UH²).

The root is 2.4304, which is 1.5% below the plug-flow value. Marching the original equation downstream from a uniform inlet gives the same five digits.

**(d) Does the close agreement extend to the deposition rate itself? Where does the single exponential take over?**

Set the inlet concentration to 1. By orthogonality the mean is ΣGₙ exp(−λₙξ), with

Gₙ = (∫wφₙ dη)²/∫wφₙ² dη.

Here φₙ is the nth mode of (1), not the nth iterate of (c).

With φ'(0) = 1, equation (2) gives ∫wφₙ dη = 1/λₙ. For the denominator let ψ = ∂φ/∂λ. Differentiating (1) gives ψ'' + λwψ = −wφ, so

(φψ' − φ'ψ)' = φψ'' − φ''ψ = −wφ².

Integrate from 0 to 1. Both functions vanish at η = 0, and φ'(1) = 0 at an eigenvalue, so φ(1)F'(λ) = −∫wφ² dη and

Gₙ = 1/[λₙ² |φₙ(1)F'(λₙ)|].

For plug flow φ₁(1) = 2/π and F' = −1/π, giving G₁ = 8/π² = 0.811. The parabola gives G₁ = 0.896. The wall flux, in units of D/H times the inlet concentration, is −d(mean)/dξ and has amplitude λ₁G₁: 2.00 for plug flow and 2.18 for the parabola. The amplitudes thus differ by about 9%, although the decay rates differ by 1.5%.

The second parabolic mode has λ₂ = 23.59 and G₂ = 0.0605. Its flux falls to 1% of the first mode's at

ξ = ln[100λ₂G₂/(λ₁G₁)]/(λ₂ − λ₁) ≈ 0.198.

**(e) Test the symmetry argument on (i) parabolic flow with both walls absorbing and (ii) linear shear flow over one absorbing wall.**

(i) The plug mode is now sin(πη), with rate π² = 9.87. Its square contains cos(2πη), which is even about mid-height, so the cancellation fails. The trial function gives

λ₁ ≤ π²/(1 − C₂) = π²/(1 + 3/π²) = 7.57.

The computed value is 7.54, or 24% below plug flow. Here both absorbing walls lie in slow gas, and no inert wall compensates.

(ii) For w = 2η, ∫w cos(πη) dη = −4/π², and the trial function of (b) gives λ₁ ≤ 2.467/(1 + 4/π²) = 1.76. The computed value is 1.74. For w = 2(1 − η) the sign reverses: the bound is 4.15 and the computed value 3.92. Symmetry of the flow thus ensures the cancellation with one absorbing and one inert wall, but not with two absorbing walls. Without symmetry, the cancellation in the first case requires ∫w cos(πη) dη = 0, which neither shear flow satisfies.

**(f) Apply the result to a horizontal reactor growing GaAs from trimethylgallium in hydrogen. Is the 1.5% difference significant there?**

Take these rough typical values: H = 2 cm, width 20 cm, U = 100 cm/s, 76 Torr, floor at 950 K and ceiling at 450 K. With a rough D of 0.4 cm²/s at 300 K and 760 Torr, scaled as T^1.75/p to the mean temperature of 700 K,

D = 0.4 × 10 × (700/300)^1.75 = 17.6 cm²/s,

UH²/D = 400/17.6 = 22.7 cm.

The decay length is 22.7/2.467 = 9.20 cm for plug flow and 22.7/2.430 = 9.34 cm for parabolic flow. Over 5 cm in the single-exponential region the growth rate falls to 58.1% or 58.5% of its starting value. For parabolic flow that region begins, by the 1% criterion of (d), about 4.5 cm from the inlet.

The neglected effects change the parabolic rate as follows; the first four are each taken alone.

- Axial diffusion, at UH/D = 11.4, gives −1.8%.
- Finite reaction at the floor, with an assumed sticking probability of 0.1 and gas properties taken at the mean temperature, gives −1.7%. With the variable properties below, it lowers that rate by a little over 2%.
- Inert side walls give −3.5%, with U averaged over the whole cross-section and after the concentration has settled across the width. This settling is slow, with an e-folding length of about 39 cm. Between 10 and 20 cm from the inlet, the local decay rate at mid-width is instead about 6% below the parabolic value.
- Variable gas properties, with a linear temperature profile and fixed mass flow, give −2.6%. This figure is sensitive to the profile. For the conduction profile of a gas whose thermal conductivity rises as T^0.7, with D still referred to 700 K, it is −0.3%.
- Adding thermal diffusion to the variable properties, with a rough factor of 1.0, gives −26%. The decay length becomes 12.6 cm. The conduction profile gives −23% and 12.2 cm. With the linear profile, factors of 0.5 and 1.5 give −15% and −36%.

Thermal diffusion drives the heavy precursor towards the cold ceiling, away from the absorbing floor. In this estimate it far outweighs the 1.5% difference, so the third digit of 2.43 has no predictive value for such a reactor. The 1.5% itself was found for uniform gas properties. Here density, velocity and diffusivity differ above and below mid-height, and the comparison depends on what plug flow is taken to mean. At the same total mass flow and with the variable properties above, the rate is about 12% below that for a uniform mass flux, but about 2.5% above that for a uniform velocity. With thermal diffusion included throughout, it is 9.5% below the first and about 7% above the second. The model also fails if the ceiling becomes hot enough to collect deposit, or if the floor is cool enough for surface reaction to limit growth. Gas-phase decomposition, which changes the diffusing species, has not been estimated. The remaining figures, including those for buoyancy, slip and flow development, are in the numerical output.

Calculated quantities

```
plug rate                         2.46740 D/(U H^2)
parabolic rate, series            2.43037 D/(U H^2)
parabolic rate, finite volumes    2.43037 D/(U H^2)
  shift on doubling mesh          1.7e-06
parabolic rate, marching          2.43041 D/(U H^2)
change plug to parabolic          -1.50 %
c1..c5 exact: 1/2, 11/280, 113/92400, 1367/67267200, 1381/6584032000
c1..c5: 5.000000e-01, 3.928571e-02, 1.222944e-03, 2.032194e-05, 2.097499e-07
F(2.430) lower bound, to c5       1.211e-04
F(2.431) upper bound, to c4       -1.906e-04
Rayleigh quotient of plug mode    2.46740
second-order shift                -0.03852
plug rate + second-order shift    2.42888
second parabolic rate             23.591 D/(U H^2)
mean amplitudes G1, G2            0.8956, 0.0605
plug mean amplitude               0.8106
two absorbing walls plug, parab.  9.870, 7.541
shear flow, fast at ceiling       1.738 D/(U H^2)
shear flow, fast at floor         3.919 D/(U H^2)
H, width, U       2.0 cm, 20 cm, 100 cm/s
floor, ceiling, mean T 950, 450, 700 K
pressure                          76 Torr
D at 300 K and 760 Torr (rough)   0.4 cm2/s
D at mean T and pressure          17.62 cm2/s
Peclet number U H/D               11.35
U H^2/D                           22.70 cm
decay length, plug                9.20 cm
decay length, parabolic           9.34 cm
growth left after 5 cm, plug      0.5807
growth left after 5 cm, parabolic 0.5855
second mode 1% of flux at         4.49 cm
Neglected effects: rate in D/(U H^2), change from parabolic
axial diffusion        2.387, -1.8 %
sticking 0.1, k H/D    125
finite sticking        2.389, -1.7 %
side walls             2.346, -3.5 %
  shift on doubling mesh          -6.2e-04
mid-width velocity / U            1.067
variable temperature   2.367, -2.6 %
thermal diffusion factor (rough)  1.0
with thermal diffusion 1.800, -26.0 %
  shift on doubling mesh          2.9e-06
decay length, last case           12.61 cm
viscosity (rough)                 1.6e-05 Pa s
Reynolds number U H/nu            4.39
Rayleigh number                   1.89
mean free path / H                1.7e-04
flow development length, estimate 0.89 cm
inlet mole fraction (net flow)    1e-04
```
